\section*{Circular polarization of light from a bulk spin light-emitting diode}

\section{Problem}

A spin light-emitting diode has a magnetic contact that sends spin-polarized electrons into a semiconductor layer, where they recombine with unpolarized holes. The layer is a bulk zinc-blende crystal with an $s$-like conduction band and a $p$-like valence band. The growth axis is $z$, and the injected spins point along it. Let $n_\uparrow$ and $n_\downarrow$ be the densities of electrons with spin $+\hbar/2$ and $-\hbar/2$ along $z$. The entering electrons have polarization
\begin{equation}
P_0=\frac{G_\uparrow-G_\downarrow}{G_\uparrow+G_\downarrow}=0.40 ,
\end{equation}
where $G_\uparrow$ and $G_\downarrow$ are the supply rates per volume. An electron recombines after a mean time $\tau$, whatever its spin. Spin flips alone would make the difference $n_\uparrow-n_\downarrow$ decay as $e^{-t/\tau_s}$. The two times are equal.

\begin{enumerate}
\item[(a)] Find the steady-state polarization $P$ of the electrons in the layer.
\item[(b)] Show that the light leaving along $+z$ has an ideal degree of circular polarization of magnitude 10 percent, and find its sign and its dependence on direction.
\item[(c)] Heavy and light holes are unequally occupied away from the zone centre. Does this change the answer? What happens if heavy holes alone take part, with their axis along $z$?
\item[(d)] Consider a p-type GaAs layer at 80 K with $\tau=\tau_s=1$ ns, thickness $d=200$ nm, hole density $p=10^{18}$ cm$^{-3}$ and current density $J=10$ A/cm$^2$. Find the electron densities, and estimate the effects that the ideal result leaves out.
\end{enumerate}

The degree of circular polarization is
\begin{equation}
P_c=\frac{I_+-I_-}{I_++I_-},
\end{equation}
where $I_\pm$ is the intensity of photons with angular momentum $\pm\hbar$ along their direction of travel. ``Ideal'' means no transverse magnetic field, no strain, no reabsorption and no transitions to the split-off band.

\section{Solution}

\subsection{(a) Electron polarization in the layer}

Let each spin flip at the rate $r$. Then
\begin{align}
\frac{dn_\uparrow}{dt}&=G_\uparrow-\frac{n_\uparrow}{\tau}-r n_\uparrow+r n_\downarrow,\\
\frac{dn_\downarrow}{dt}&=G_\downarrow-\frac{n_\downarrow}{\tau}-r n_\downarrow+r n_\uparrow .
\end{align}
Without supply and recombination, subtraction gives $d(n_\uparrow-n_\downarrow)/dt=-2r(n_\uparrow-n_\downarrow)$. The definition of $\tau_s$ therefore requires $r=1/(2\tau_s)$.

Write $n=n_\uparrow+n_\downarrow$, $s=n_\uparrow-n_\downarrow$ and $G=G_\uparrow+G_\downarrow$, so that $G_\uparrow-G_\downarrow=P_0G$. The flip terms cancel in the sum and add in the difference. In the steady state,
\begin{align}
0&=G-\frac{n}{\tau}, & n&=G\tau,\\
0&=P_0G-\frac{s}{\tau}-\frac{s}{\tau_s}, & s&=P_0G\,T_s,
\end{align}
with the total spin lifetime
\begin{equation}
\frac1{T_s}=\frac1\tau+\frac1{\tau_s}.
\end{equation}
The polarization is the ratio
\begin{equation}
P=\frac sn=P_0\frac{T_s}{\tau}=\frac{P_0}{1+\tau/\tau_s}.
\label{eq:P}
\end{equation}
For $\tau=\tau_s$ this is $P=0.40/2=0.20$.

Half the polarization is lost, although an electron of age $\tau$ has kept only the fraction $1/e$ of its mean spin. The reason is the spread of ages at recombination: many electrons recombine young. Averaging over that spread gives
\begin{equation}
P=\int_0^\infty P_0e^{-t/\tau_s}\,\frac{e^{-t/\tau}}{\tau}\,dt
=\frac{P_0/\tau}{1/\tau+1/\tau_s},
\end{equation}
in agreement with Eq.~(\ref{eq:P}).

The meaning of ``spin lifetime'' matters here. If it denoted $T_s$, then $T_s=\tau$ would mean no spin relaxation at all, and $P$ would stay at 0.40. If it denoted the mean time $1/r=2\tau_s$ before one spin flips, setting this equal to $\tau$ would give $\tau_s=\tau/2$ and $P=0.40/3=0.133$. The problem states neither of these, but the decay time of the spin difference.

\subsection{(b) From electron spin to photon helicity}

At the zone centre the upper valence states have total angular momentum $3/2$. Let $|m_L\rangle$ be the $p$ orbitals with $m_L=1,0,-1$. The top state is $|\tfrac32,\tfrac32\rangle=|1\rangle{\uparrow}$. Apply $J_-=L_-+S_-$, in units of $\hbar$, using $L_-|1\rangle=\sqrt2|0\rangle$, $S_-{\uparrow}={\downarrow}$ and $J_-|\tfrac32,\tfrac32\rangle=\sqrt3|\tfrac32,\tfrac12\rangle$. Raising the bottom state in the same way gives the fourth state:
\begin{align}
|\tfrac32,\tfrac12\rangle&=\sqrt{\tfrac23}\,|0\rangle{\uparrow}+\sqrt{\tfrac13}\,|1\rangle{\downarrow},\\
|\tfrac32,-\tfrac12\rangle&=\sqrt{\tfrac13}\,|{-1}\rangle{\uparrow}+\sqrt{\tfrac23}\,|0\rangle{\downarrow},\\
|\tfrac32,-\tfrac32\rangle&=|{-1}\rangle{\downarrow}.
\end{align}
The states with $m=\pm\frac32$ are the heavy-hole states and those with $m=\pm\frac12$ the light-hole states, for an axis along $z$.

In recombination the electron drops from the $s$ orbital into an empty $p$ orbital. The electric dipole acts on the orbital and leaves the spin alone. A photon leaving along $+z$ with helicity $+$ carries away $+\hbar$, so the electron ends with $m_L=-1$. For helicity $-$ it ends with $m_L=+1$. The final orbital $m_L=0$ has its dipole along $z$ and does not radiate along $z$.

A spin-up electron can thus reach $|1\rangle{\uparrow}$, which is the whole of $|\frac32,\frac32\rangle$, with strength 1 and helicity $-$. It can also reach $|{-1}\rangle{\uparrow}$, whose weight in $|\frac32,-\frac12\rangle$ is $\frac13$, with helicity $+$. For a spin-down electron both helicities are reversed. The fractions of up and down electrons are $(1\pm P)/2$, so
\begin{align}
I_-&=\frac{1+P}{2}+\frac13\,\frac{1-P}{2}=\frac{2+P}{3},\\
I_+&=\frac13\,\frac{1+P}{2}+\frac{1-P}{2}=\frac{2-P}{3}.
\end{align}
The difference is $I_+-I_-=-2P/3$ and the sum is $4/3$. Hence
\begin{equation}
P_c=-\frac P2=-\frac{P_0}{2(1+\tau/\tau_s)}=-0.10 .
\label{eq:main}
\end{equation}
In numbers, $I_-=0.733$ and $I_+=0.600$. The magnitude is 10 percent, as was to be shown. The sign says that electrons with a majority of spin up send mostly negative helicity along $+z$. One factor of two comes from spin relaxation, and the other from the light-hole transitions, which oppose the heavy-hole ones with one third of their strength.

\paragraph{Other directions.} Let $\Pi$ be the projector on the four states above. On $p$ orbitals with spin, $\mathbf L\cdot\mathbf S$ equals $\frac12$ for $J=\frac32$ and $-1$ for $J=\frac12$, so $\Pi=\frac23(1+\mathbf L\cdot\mathbf S)$. In the orbitals $x,y,z$ the matrices of $\mathbf L$ are $(L_k)_{ij}=-i\epsilon_{kij}$, and $\mathbf S=\boldsymbol\sigma/2$. A photon with polarization vector $\mathbf e$ is emitted with amplitude $e_j^*$ into orbital $j$. Summing over final states leaves an operator on the electron spin:
\begin{equation}
W=\sum_{ij}e_i\Pi_{ij}e_j^*
=\frac23\left[1-\frac i2\,\boldsymbol\sigma\cdot(\mathbf e\times\mathbf e^*)\right].
\end{equation}
For helicity $\lambda=\pm1$ along a unit vector $\mathbf n$, take $\mathbf e=(\mathbf a+i\lambda\mathbf b)/\sqrt2$ with orthogonal unit vectors obeying $\mathbf a\times\mathbf b=\mathbf n$. Then $\mathbf e\times\mathbf e^*=-i\lambda\mathbf n$, and
\begin{equation}
W_\lambda=\frac23\left[1-\frac\lambda2\,\boldsymbol\sigma\cdot\mathbf n\right].
\label{eq:W}
\end{equation}
The mean of $\boldsymbol\sigma\cdot\mathbf n$ is $P\cos\theta$, where $\theta$ is the angle between $\mathbf n$ and $z$. Therefore
\begin{equation}
P_c(\theta)=-\frac P2\cos\theta,\qquad I_++I_-=\frac43 .
\label{eq:angle}
\end{equation}
The total intensity inside the crystal is the same in all directions. Light leaving along $-z$ has the opposite helicity. If the injected spins lay in the plane of the layer, light along the normal would have no circular polarization, so the geometry is part of the result.

\subsection{(c) Heavy and light holes}

At a finite wavevector $\mathbf k$ the heavy and light states are defined by the axis $\hat{\mathbf k}$, not by $z$. For isotropic bands the heavy-hole projector is
\begin{equation}
\Pi_h(\hat{\mathbf k})=\frac12\,\Pi\left[(\mathbf J\cdot\hat{\mathbf k})^2-\frac14\right],
\end{equation}
since the bracket is 2 for $m=\pm\frac32$ and 0 for $m=\pm\frac12$. Recombining electrons have wavevectors in all directions, with $\langle\hat k_i\hat k_j\rangle=\delta_{ij}/3$. Within $J=\frac32$, where $J^2=\frac{15}4$,
\begin{equation}
\langle\Pi_h\rangle=\frac12\,\Pi\left[\frac13\cdot\frac{15}4-\frac14\right]=\frac12\Pi .
\end{equation}
The light-hole projector $\Pi-\Pi_h$ also averages to $\Pi/2$. If the two bands have occupations $w_h$ and $w_l$, the average is $(w_h+w_l)\Pi/2$. The common factor cancels in $P_c$, so unequal occupation leaves $P_c=-P/2$ unchanged.

The situation differs when all the holes share the axis $z$, as they do near zero in-plane wavevector when confinement or strain splits the bands. Let the light-hole occupation be $w$ times the heavy-hole one. The strength $\frac13$ becomes $w/3$, and
\begin{equation}
P_c=\frac{3(1-P)+w(1+P)-3(1+P)-w(1-P)}{3(1-P)+w(1+P)+3(1+P)+w(1-P)}
=-P\,\frac{3-w}{3+w}.
\label{eq:split}
\end{equation}
For $w=1$ this is $-P/2$. For $w=0$, the ideal narrow quantum well, it is $-P$, or 20 percent in magnitude for the same electrons. In the opposite direction, adding the split-off states with equal weight replaces $\Pi$ by the unit operator. The spin term in $W$ then disappears and the light is unpolarized. Spin-orbit splitting is what lets the light report the electron spin.

\subsection{(d) A GaAs layer at 80 K}

\paragraph{Densities.} Suppose that every electron of the current enters the layer and recombines there. Then
\begin{equation}
G=\frac{J}{qd}=\frac{10\ \mathrm{A/cm^2}}{(1.602\times10^{-19}\ \mathrm C)(2\times10^{-5}\ \mathrm{cm})}
=3.12\times10^{24}\ \mathrm{cm^{-3}s^{-1}},
\end{equation}
and $n=G\tau=3.12\times10^{15}$ cm$^{-3}$. With $P=0.20$, $n_\uparrow=0.6n=1.87\times10^{15}$ cm$^{-3}$ and $n_\downarrow=0.4n=1.25\times10^{15}$ cm$^{-3}$.

Below, a relative shift means a change of $|P_c|$ divided by its ideal value of 10 percent. Each effect is taken alone, with the other settings fixed. The holes are treated as free band holes. This is an idealization: at 80 K isolated shallow acceptors would hold most of their holes, and $10^{18}$ cm$^{-3}$ lies near the Mott density, roughly $2\times10^{18}$ cm$^{-3}$, where acceptor and band states merge and the wavevector is not strictly conserved. The estimates that use the band dispersion are rough for this reason.

\paragraph{Photon recycling.} Some of the light is absorbed again in the layer and creates new electrons. Take an absorption coefficient $\alpha=5000$ cm$^{-1}$, a rough value near the band edge, so that $\alpha d=0.1$. A ray emitted at a uniformly distributed depth, with $c=|\cos\theta|$, is absorbed in a single pass with probability
\begin{equation}
a(c)=1-\frac1d\int_0^d e^{-\alpha z/c}\,dz=1-\frac{c}{\alpha d}\left(1-e^{-\alpha d/c}\right).
\end{equation}
Since emission is isotropic, the reabsorbed fraction is $f_0=\int_0^1a\,dc=0.163$ by numerical quadrature. Absorption obeys the same matrix, Eq.~(\ref{eq:W}): a photon of helicity $\lambda$ creates an electron with spin polarization $-\lambda/2$ along $\mathbf n$. Light of degree $-\frac P2\cos\theta$ thus returns the polarization $\frac P4\cos\theta$ along $\mathbf n$, whose $z$ component is $\frac P4\cos^2\theta$. With $f_2=\int_0^1a\,c^2\,dc$ and all decay taken as radiative,
\begin{align}
\frac n\tau&=G+f_0\frac n\tau,\\
\frac s\tau+\frac s{\tau_s}&=P_0G+\frac{f_2}{4}\frac s\tau .
\end{align}
Inserting $G=(1-f_0)n/\tau$ in the second line and solving for $s/n$ gives
\begin{equation}
P=\frac{P_0(1-f_0)}{1+\tau/\tau_s-f_2/4}.
\end{equation}
The result is $|P_c|=8.4$ percent, a relative shift of $-16$ percent. Recycled electrons return almost unpolarized and dilute the injected ones. The size of the shift follows the chosen $\alpha$, which is uncertain by a large factor. Weighted with the emission spectrum and reduced by the occupation of the hole states, the absorption is near 1600 cm$^{-1}$ for free carriers, with $f_0\approx0.07$, and near 6300 cm$^{-1}$ with unscreened Coulomb enhancement, with $f_0\approx0.19$. The ray picture is itself rough, since the wavelength in the crystal, about 230 nm, is comparable to $d$. The estimate also holds only for a single pass. At a semiconductor-air surface most upward rays are totally reflected and cross the layer again, so the shift can then be considerably larger. Nonradiative decay, also left out, would weaken the recycling.

\paragraph{Layer thickness.} Confinement separates the lowest heavy and light levels. With the Luttinger parameters $\gamma_1=6.98$, $\gamma_2=2.06$, $\gamma_3=2.93$, the inverse masses along $z$ are $(\gamma_1\mp2\gamma_2)/m_0$, where $m_0$ is the free-electron mass. For hard walls the splitting is
\begin{equation}
\delta=\frac{\hbar^2\pi^2}{2m_0d^2}\,4\gamma_2=0.077\ \mathrm{meV}.
\end{equation}
The thermal energy is $k_BT=6.89$ meV, so $w=e^{-\delta/k_BT}=0.989$. Equation~(\ref{eq:split}) gives a relative shift of $+0.8$ percent. This number describes only the lowest pair of hole levels, near zero in-plane wavevector and with classical weights. At 80 K many levels are occupied, since about 16 heavy and 8 light ones lie within $k_BT$ of the band edge, and the walls mix heavy and light holes at finite in-plane wavevector. The shift of the whole layer would need a calculation that includes all these levels.

\paragraph{Transverse field.} A field $B$ across $z$ turns the spins at the rate $\omega=|g|\mu_BB/\hbar$. In the steady state the transverse spin is $s_x=\omega T_ss_z$, up to a sign set by the field, and
\begin{equation}
P_0G=\frac{s_z}{T_s}+\omega s_x=\frac{s_z}{T_s}\left(1+\omega^2T_s^2\right).
\end{equation}
With $|g|=0.44$ and $T_s=0.5$ ns the signal is halved at $B=\hbar/(|g|\mu_BT_s)=51.7$ mT. A stray field of 5 mT costs about $(5/51.7)^2$, or 0.9 percent.

\paragraph{Collection cone.} A lens of numerical aperture 0.5 accepts internal angles up to $\theta_c=\arcsin(0.5/3.6)=8.0^\circ$ for a refractive index of 3.6. By Eq.~(\ref{eq:angle}), averaging over the cone multiplies $P_c$ by $(1+\cos\theta_c)/2$, a relative shift of $-0.5$ percent. The angular dependence of surface transmission is left out.

\paragraph{Warped bands and split-off mixing.} GaAs bands are not isotropic. Their hole energies follow from
\begin{align}
H={}&\frac{\hbar^2k^2}{2m_0}\Big[\gamma_1+4\gamma_2-6\gamma_2\sum_i\hat k_i^2L_i^2\nonumber\\
&-6\gamma_3\sum_{i<j}\hat k_i\hat k_j(L_iL_j+L_jL_i)\Big]+\Delta(1-\Pi),
\end{align}
with split-off energy $\Delta=0.34$ eV. I take the wavevector of an electron of mass $0.067m_0$ and kinetic energy $\frac32k_BT$, weight the hole states by $e^{-H/k_BT}$, and average numerically over directions. Along $[001]$ the heavy states are then 2.3 times as occupied as the light ones. These classical weights overstate the contrast at $p=10^{18}$ cm$^{-3}$, where the holes are partly degenerate. With $H$ restricted to $J=\frac32$ the average still gives $P_c=-10.00$ percent. This does not depend on the weights: the direction average of any function of $H$ commutes with the cubic rotations, under which the four $J=\frac32$ states form one irreducible set, so the average is a multiple of $\Pi$. Including the split-off states shifts it by only $-0.02$ percent, relative, at this wavevector.

\paragraph{Density effects.} Neutrality adds $n$ holes to the $p$ already present. If the recombination rate is proportional to the hole density, it grows by $n/p=0.31$ percent, which raises $|P_c|$ by 0.16 percent, relative, at fixed $\tau_s$. Spin relaxation by exchange with holes also grows with the hole density and would offset this. Recombination also disturbs the hole spins. For a hole spin relaxation time of $\tau_h=1$ ps, roughly, the scale of their polarization is $(n/p)(\tau_h/\tau)=3\times10^{-6}$, which is negligible here. The conduction band has an effective density of states $N_c=6.0\times10^{16}$ cm$^{-3}$, so $n/N_c=0.05$. To first order in density, Fermi statistics raises the mean energy of the up spins by the fraction $(2n_\uparrow/N_c)/2^{5/2}=1.1$ percent, so classical statistics is a fair approximation for the electrons.

\paragraph{Diffusion.} The current enters at one face, so the density varies with depth $x$. Let $F$ be the entering electron flux, and let neither face cause recombination or leakage. Integrating $D\,n''=n/\tau$ and $D\,s''=s/T_s$ over the layer gives
\begin{equation}
\int_0^dn\,dx=F\tau,\qquad \int_0^ds\,dx=P_0FT_s .
\end{equation}
Their ratio is Eq.~(\ref{eq:P}) again, whatever the diffusion constant $D$. For a rough mobility of 5000 cm$^2$/Vs the diffusion lengths are $\sqrt{D\tau}=1.86$ $\mu$m for density and $\sqrt{DT_s}=1.31$ $\mu$m for spin, both much longer than $d$. Solving the two equations on a grid gives a local polarization of 20.1 percent at the entry face and 20.0 percent at the far face.

\paragraph{Unequal lifetimes.} The GaAs parameters above are rough typical values, and the equal lifetimes are a chosen case. Both times depend strongly on doping and temperature. At 300 K, rough values of $\tau=5$ ns and $\tau_s=0.1$ ns give $P=0.40/51=0.8$ percent and $|P_c|=0.4$ percent, with injection still at 40 percent. This failure of the equal-lifetime condition changes the degree far more than any of the relative shifts found above for the 80 K layer, of which photon recycling gives the largest. A measured degree therefore yields the injected polarization only if the lifetime ratio is known. Within the ideal model, Eq.~(\ref{eq:main}) gives
\begin{equation}
P_0=2\left(1+\frac{\tau}{\tau_s}\right)|P_c| .
\end{equation}
For $|P_c|=0.10$ this returns 0.40 when the times are equal. Doubling $|P_c|$ alone would give 0.20, which is the polarization at recombination, not at injection.
